**Reynolds number of a metered nitrogen flow and its independence of pressure**

For a fixed mass flow $\dot m$ in a round tube of diameter $D$, the Reynolds number is $\mathrm{Re}=4\dot m/(\pi D\mu)$, where $\mu$ is the viscosity. For 100 sccm of nitrogen (referred to 0 °C and 1 atm) at 300 K in a 4 cm tube, with the rough input $\mu=1.8\times10^{-5}$ Pa s, the output gives 3.68. The program asserts that density and velocity computed separately at 0.1, 1 and 10 Torr give the same value, and that Re is proportional to pressure when the velocity is fixed instead. Random sampling tests the inverse dependence of the free path on density and the factor $\sqrt2$ between mean relative speed and mean speed. A relaxation-time kinetic equation between diffuse plates 4 cm apart is asserted to return the input viscosity in mid-gap at 1 and 0.1 Torr, and to approach the collisionless stress at $10^{-5}$ Torr. The effective viscosity across the gap falls from within half a percent of the bulk value at 1 Torr to 0.0039 of it at $10^{-5}$ Torr. A finite-volume solution tests the laminar pressure-drop formula, which gives 3.0 mTorr over 1 m at 1 Torr. The output also shows Re falling to 2.7 at 473 K, and to 3.4 if the sccm refers to 25 °C.

## Program and output

```python
# Result under test: for fixed mass flow in a round tube,
#   Re = density * velocity * D / mu = 4 * mass_flow / (pi * D * mu),
# so pressure cancels while the gas is a dilute continuum (mu constant).
# D: tube diameter, mu: viscosity, Kn: mean free path / D.
# The free path here is mean_speed * tau with tau = mu / pressure, which is
# 4/pi times the usual definition (mu / pressure) * sqrt(pi * k * T / (2 * m)).
# tau: mean time between collisions; sccm refers to 0 C and 1 atm.
# SI units inside the program; process units in the printed output.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_toeplitz

rng = np.random.default_rng(7)
flow_sccm = 100.0
temperature = 300.0
diameter = 0.04
molar_mass = 0.02801
viscosity = 1.8e-5          # rough typical value for nitrogen at 300 K
area = np.pi * diameter**2 / 4
molecule_mass = molar_mass / sc.N_A
thermal_speed = np.sqrt(sc.k * temperature / molecule_mass)
mean_speed = np.sqrt(8 / np.pi) * thermal_speed


def molar_flow(reference_temperature):
    volume_rate = flow_sccm * 1e-6 / 60
    return sc.atm * volume_rate / (sc.R * reference_temperature)


def gas_density(pressure):
    return pressure * molar_mass / (sc.R * temperature)


mass_flow = molar_mass * molar_flow(sc.zero_Celsius)
reynolds = 4 * mass_flow / (np.pi * diameter * viscosity)
assert abs(reynolds - 3.7) < 0.05

# Reynolds number from its definition at several tube pressures
pressures_torr = [0.1, 1.0, 10.0]
velocity_1torr = mass_flow / (gas_density(sc.torr) * area)
rows = []
for p_torr in pressures_torr:
    density = gas_density(p_torr * sc.torr)
    velocity = mass_flow / (density * area)
    re_definition = density * velocity * diameter / viscosity
    re_fixed_velocity = density * velocity_1torr * diameter / viscosity
    free_path = viscosity * mean_speed / (p_torr * sc.torr)
    rows.append((p_torr, density, velocity, re_definition,
                 re_fixed_velocity, free_path, free_path / diameter))
    assert abs(re_definition / reynolds - 1) < 1e-10
    assert abs(re_fixed_velocity / (reynolds * p_torr) - 1) < 1e-10


# Free path by rays through random scatterers of collision radius 1
def sampled_free_path(number_density, trials=20000, length=4000.0):
    counts = rng.poisson(number_density * 4 * length, trials)
    shape = (trials, counts.max())
    x = rng.uniform(-1, 1, shape)
    y = rng.uniform(-1, 1, shape)
    z = rng.uniform(0, length, shape)
    present = np.arange(shape[1]) < counts[:, None]
    hit = present & (x**2 + y**2 < 1)
    return np.where(hit, z, length).min(axis=1).mean()


path_low = sampled_free_path(0.001)
path_high = sampled_free_path(0.002)
assert abs(path_low * 0.001 * np.pi - 1) < 0.04
assert abs(path_high * 0.002 * np.pi - 1) < 0.04

# Mean relative speed of two molecules divided by the mean speed
first = rng.normal(size=(400000, 3))
second = rng.normal(size=(400000, 3))
speed_ratio = (np.linalg.norm(first - second, axis=1).mean()
               / np.linalg.norm(first, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01

# Effective collision cross-section inferred from the viscosity input with
# mu = pressure * tau; the Chapman-Enskog hard-sphere formula would give a
# larger collision diameter, about 3.7 angstrom
cross_section = sc.k * temperature / (np.sqrt(2) * viscosity * mean_speed)
collision_diameter = np.sqrt(cross_section / np.pi)


# Relaxation-time kinetic equation between diffuse plates, gap = diameter.
# Left plate at rest, right plate moving with unit speed. Velocities normal
# to the plates are in units of thermal_speed; the source is constant per cell.
def plate_shear(pressure, cell_depth=0.1):
    number_density = pressure / (sc.k * temperature)
    tau = 1 / (np.sqrt(2) * number_density * cross_section * mean_speed)
    depth = diameter / (thermal_speed * tau)
    cells = max(200, int(np.ceil(depth / cell_depth)))
    step = depth / cells
    t, wt = np.polynomial.legendre.leggauss(120)
    t = (t + 1) / 2
    c = 8 * t**3
    w = wt * t**2 * np.exp(-c**2 / 2)
    w *= 0.5 / w.sum()
    absorbed = -np.expm1(-step / c)
    index = np.arange(cells)
    survive = np.exp(-np.outer(step / c, index))
    average = absorbed * c / step
    kernel = np.empty(cells)
    kernel[0] = 2 * np.sum(w * (1 - average))
    kernel[1:] = (w * average * absorbed) @ survive[:, :-1]
    from_right_plate = ((w * average) @ survive)[::-1]
    column = -kernel
    column[0] += 1
    profile = solve_toeplitz(column, from_right_plate)
    arriving = absorbed * (survive @ profile) + np.exp(-depth / c)
    mass_density = number_density * molecule_mass
    stress = mass_density * thermal_speed * np.sum(w * c * arriving)
    middle = slice(cells // 4, 3 * cells // 4)
    position = (index + 0.5) * diameter / cells
    gradient = np.polyfit(position[middle], profile[middle], 1)[0]
    return stress * diameter, stress / gradient


kinetic_pressures = [1.0, 0.1, 0.01, 0.001, 1e-5]
kinetic = [plate_shear(p * sc.torr) for p in kinetic_pressures]
bulk_1, bulk_01 = kinetic[0][1], kinetic[1][1]
assert abs(bulk_1 / viscosity - 1) < 0.01
assert abs(bulk_01 / viscosity - 1) < 0.01
assert abs(bulk_1 / bulk_01 - 1) < 0.01
effective_ratio = [result[0] / viscosity for result in kinetic]
assert abs(effective_ratio[0] - 1) < 0.01
assert all(np.diff(effective_ratio) < 0)
collisionless = (kinetic_pressures[-1] * sc.torr * diameter
                 / (np.sqrt(2 * np.pi) * thermal_speed * viscosity))
assert abs(effective_ratio[-1] / collisionless - 1) < 0.02
refined = plate_shear(0.1 * sc.torr, cell_depth=0.05)
mesh_shift = refined[0] / kinetic[1][0] - 1
assert abs(mesh_shift) < 0.003

# Laminar tube profile by finite volumes: unit radius, viscosity, gradient
cells = 200
h = 1 / cells
r = (np.arange(cells) + 0.5) * h
matrix = np.zeros((cells, cells))
for i in range(cells - 1):
    conductance = (i + 1) * h / h
    matrix[i, i] += conductance
    matrix[i + 1, i + 1] += conductance
    matrix[i, i + 1] -= conductance
    matrix[i + 1, i] -= conductance
matrix[-1, -1] += 2 / h
profile = np.linalg.solve(matrix, r * h)
mean_profile = 2 * np.sum(profile * r * h)
gradient_numeric = (viscosity * velocity_1torr
                    / ((diameter / 2)**2 * mean_profile))
pressure_gradient = 32 * viscosity * velocity_1torr / diameter**2
assert abs(gradient_numeric / pressure_gradient - 1) < 1e-3

# Sizes of neglected effects and of changed conditions
drop_torr = pressure_gradient * 1.0 / sc.torr
mach = velocity_1torr / np.sqrt(1.4 * thermal_speed**2)
hot_temperature = 473.0
viscosity_exponent = 0.7    # rough
hot_viscosity = viscosity * (hot_temperature / temperature)**viscosity_exponent
re_hot = 4 * mass_flow / (np.pi * diameter * hot_viscosity)
mass_flow_25 = molar_mass * molar_flow(sc.zero_Celsius + 25)
re_25 = 4 * mass_flow_25 / (np.pi * diameter * viscosity)
boundary_torr = viscosity * mean_speed / (0.01 * diameter) / sc.torr
assert drop_torr < 0.01 and mach < 0.01

print(f"nitrogen flow: {flow_sccm:.0f} sccm")
print(f"gas temperature: {temperature:.0f} K")
print(f"tube diameter: {diameter * 100:.1f} cm")
print(f"tube cross-section: {area * 1e4:.3f} cm2")
print(f"molar mass: {molar_mass * 1000:.2f} g/mol")
print(f"viscosity, rough input: {viscosity:.1e} Pa s")
print(f"molar flow: {molar_flow(sc.zero_Celsius):.4e} mol/s")
print(f"mass flow: {mass_flow:.4e} kg/s")
print(f"Reynolds number from mass flow: {reynolds:.3f} (no unit)")
for p, rho, v, re, re_v, path, kn in rows:
    print(f"at {p:g} Torr: density {rho:.4e} kg/m3, velocity {v:.4f} m/s")
    print(f"  Re by definition {re:.3f}, Re at fixed 1 Torr velocity {re_v:.3f}")
    print(f"  mean free path {path * 1e6:.2f} um, Kn {kn:.2e}")
print(f"pressure where Kn = 0.01: {boundary_torr:.3f} Torr")
print(f"mean molecular speed: {mean_speed:.1f} m/s")
print(f"effective collision diameter: {collision_diameter * 1e10:.2f} angstrom")
print(f"sampled free-path ratio, density doubled: {path_high / path_low:.3f}")
print(f"sampled relative speed / mean speed: {speed_ratio:.4f}")
print(f"kinetic bulk viscosity at 1 Torr: {bulk_1:.4e} Pa s")
print(f"kinetic bulk viscosity at 0.1 Torr: {bulk_01:.4e} Pa s")
print("effective / bulk viscosity between plates 4 cm apart:")
for p, ratio in zip(kinetic_pressures, effective_ratio):
    print(f"  at {p:g} Torr: {ratio:.3e} (no unit)")
print(f"collisionless formula at 1e-05 Torr: {collisionless:.3e} (no unit)")
print(f"shift on halving cells, 0.1 Torr: {mesh_shift * 100:.3f} percent")
print(f"pressure drop over 1 m at 1 Torr: {drop_torr * 1000:.2f} mTorr")
print(f"Mach number at 1 Torr: {mach:.2e} (no unit)")
print(f"hot-gas temperature: {hot_temperature:.0f} K")
print(f"viscosity exponent, rough: {viscosity_exponent:.1f} (no unit)")
print(f"viscosity of hot gas: {hot_viscosity:.2e} Pa s")
print(f"Reynolds number of hot gas: {re_hot:.2f} (no unit)")
print(f"Reynolds number if sccm refers to 25 C: {re_25:.2f} (no unit)")
print("done: every assertion held")
```

Running it gives:

```
nitrogen flow: 100 sccm
gas temperature: 300 K
tube diameter: 4.0 cm
tube cross-section: 12.566 cm2
molar mass: 28.01 g/mol
viscosity, rough input: 1.8e-05 Pa s
molar flow: 7.4358e-05 mol/s
mass flow: 2.0828e-06 kg/s
Reynolds number from mass flow: 3.683 (no unit)
at 0.1 Torr: density 1.4971e-04 kg/m3, velocity 11.0706 m/s
  Re by definition 3.683, Re at fixed 1 Torr velocity 0.368
  mean free path 642.93 um, Kn 1.61e-02
at 1 Torr: density 1.4971e-03 kg/m3, velocity 1.1071 m/s
  Re by definition 3.683, Re at fixed 1 Torr velocity 3.683
  mean free path 64.29 um, Kn 1.61e-03
at 10 Torr: density 1.4971e-02 kg/m3, velocity 0.1107 m/s
  Re by definition 3.683, Re at fixed 1 Torr velocity 36.832
  mean free path 6.43 um, Kn 1.61e-04
pressure where Kn = 0.01: 0.161 Torr
mean molecular speed: 476.2 m/s
effective collision diameter: 3.30 angstrom
sampled free-path ratio, density doubled: 0.498
sampled relative speed / mean speed: 1.4134
kinetic bulk viscosity at 1 Torr: 1.8015e-05 Pa s
kinetic bulk viscosity at 0.1 Torr: 1.8015e-05 Pa s
effective / bulk viscosity between plates 4 cm apart:
  at 1 Torr: 9.979e-01 (no unit)
  at 0.1 Torr: 9.727e-01 (no unit)
  at 0.01 Torr: 7.758e-01 (no unit)
  at 0.001 Torr: 2.673e-01 (no unit)
  at 1e-05 Torr: 3.937e-03 (no unit)
collisionless formula at 1e-05 Torr: 3.961e-03 (no unit)
shift on halving cells, 0.1 Torr: -0.061 percent
pressure drop over 1 m at 1 Torr: 2.99 mTorr
Mach number at 1 Torr: 3.14e-03 (no unit)
hot-gas temperature: 473 K
viscosity exponent, rough: 0.7 (no unit)
viscosity of hot gas: 2.48e-05 Pa s
Reynolds number of hot gas: 2.68 (no unit)
Reynolds number if sccm refers to 25 C: 3.37 (no unit)
done: every assertion held
```
